# Kroemer's Capacitance-Voltage Formula for the Band Offset of an Isotype Heterojunction: a numerical check

```python
# Kroemer's capacitance-voltage analysis of an n-n heterojunction.
# Result under test (e = 1, eps = permittivity, layer 1 next to the metal):
#   sheet  = -integral (N - n_app) dx
#   offset = (1/eps) integral (N - n_app)(x - xj) dx
#            + kT ln[Nc2 N1 / (Nc1 N2)],        offset = Ec2 - Ec1
# N: donor density, xj: junction depth, sheet: fixed interface charge,
# n_app(x_app): apparent profile, x_app = eps/C,
# n_app = 2/(eps d(C^-2)/dV), V: reverse bias, Nc: effective band density.
# A nonlinear Poisson solver supplies C(V); the moments must return its inputs.
# Internal units: nm, eV, elementary charge. 1e16 cm^-3 = 1e-5 nm^-3.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gamma

TEMP = 300.0
KT = sc.k * TEMP / sc.e
S = sc.e / sc.epsilon_0 * 1e9          # e^2/eps0 in eV nm
XJ, DEPTH, BARRIER = 500.0, 1200.0, 0.80
BIAS = np.linspace(0.0, 10.0, 501)
# g: weight of the neutral donor state (0 means full ionisation)
# notch: factor on Nc in the last 10 nm of layer 1
BASE = dict(offset=0.22, sheet=-4e-4, N1=3e-5, N2=2e-5, mass1=0.067,
            mass2=0.090, k1=12.9, k2=12.9, fermi=True, g=0.0, notch=1.0)


def fermi_integral(j, eta):
    """Normalised Fermi-Dirac integral, trapezoid rule in sqrt(energy)."""
    y = np.arange(0.0, 12.0, 0.05)
    weight = np.full(y.size, 0.05)
    weight[0] *= 0.5
    eta = np.atleast_1d(eta)[:, None]
    f = y**(2 * j + 1) / (1.0 + np.exp(y**2 - eta))
    return 2.0 / gamma(j + 1) * (f @ weight)


ETA = np.arange(-20.0, 15.01, 0.05)
LOGCORR = CubicSpline(ETA, np.log(fermi_integral(0.5, ETA)) - ETA)
DLOGCORR = LOGCORR.derivative()


def filling(eta, fermi):
    """Carrier density over Nc, and its derivative with respect to eta."""
    if not fermi:
        f = np.exp(eta)
        return f, f
    inside = np.clip(eta, ETA[0], ETA[-1])
    f = np.exp(eta + LOGCORR(inside))
    return f, f * (1.0 + DLOGCORR(inside))


def band_density(mass):
    kt = sc.k * TEMP
    return 2e-27 * (mass * sc.m_e * kt / (2 * np.pi * sc.hbar**2))**1.5


def bulk(N, Nc, g, fermi):
    """Ec - EF in the neutral bulk, and the edge energy (pressure / N)."""
    def excess(eta):
        return Nc * float(filling(eta, fermi)[0]) - N / (1 + g * np.exp(eta))
    eta = brentq(excess, -30.0, 12.0, xtol=1e-13)
    p = fermi_integral(1.5, eta)[0] if fermi else np.exp(eta)
    return -KT * eta, KT * (Nc * p / N + np.log(1 + g * np.exp(eta)))


def run(m=500, biases=BIAS, **changes):
    """Bias sweep; the junction lies midway between nodes m and m+1."""
    c = dict(BASE, **changes)
    h = XJ / (m + 0.5)
    x = h * np.arange(int(DEPTH / h) + 1)
    deep = x > XJ
    Nc1, Nc2 = band_density(c['mass1']), band_density(c['mass2'])
    d1, e1 = bulk(c['N1'], Nc1, c['g'], c['fermi'])
    d2, e2 = bulk(c['N2'], Nc2, c['g'], c['fermi'])
    donors = np.where(deep, c['N2'], c['N1'])
    dos = np.where(deep, Nc2, Nc1)
    dos[(~deep) & (x > XJ - 10.0)] *= c['notch']
    step_up = np.where(deep, c['offset'], 0.0)
    sheet = np.zeros(x.size)
    sheet[m:m + 2] = 0.5 * c['sheet'] / h
    kf = np.where(deep[:-1], c['k2'], c['k1']).astype(float)
    kf[m] = 2.0 / (1.0 / c['k1'] + 1.0 / c['k2'])

    def assemble(u):
        eta = -(u + step_up) / KT
        f, df = filling(eta, c['fermi'])
        n = dos * f
        ge = c['g'] * np.exp(eta)
        ion = donors / (1.0 + ge)
        rho = ion + sheet - n
        drho = (ion * ge / (1.0 + ge) + dos * df) / KT
        flux = kf * np.diff(u) / h**2
        ab = np.zeros((3, x.size - 2))
        ab[0, 1:] = kf[1:-1] / h**2
        ab[2, :-1] = kf[1:-1] / h**2
        ab[1] = -(kf[1:] + kf[:-1]) / h**2 - S * drho[1:-1]
        return ab, np.diff(flux) - S * rho[1:-1], n

    u = np.where(deep, d2 - c['offset'], d1)
    C, Q, cubes, first_n = [], [], [], None
    for V in biases:
        u[0] = BARRIER + V
        for _ in range(200):
            ab, res, n = assemble(u)
            du = solve_banded((1, 1), ab, -res)
            u[1:-1] += np.clip(du, -0.5, 0.5)
            if np.max(np.abs(du)) < 1e-7:
                break
        else:
            raise RuntimeError('Poisson iteration did not converge')
        ab, res, n = assemble(u)
        rhs = np.zeros(x.size - 2)
        rhs[0] = -kf[0] / h**2
        v = solve_banded((1, 1), ab, rhs)       # response to 1 V at the metal
        C.append(kf[0] * (1.0 - v[0]) / (S * h))
        Q.append(kf[0] * (u[0] - u[1]) / (S * h) + donors[0] * h / 2)
        cubes.append(h * np.sum(n[1:-1] * v**3))
        if first_n is None:
            first_n = n.copy()
    log_term = KT * np.log(Nc2 * c['N1'] / (Nc1 * c['N2']))
    return dict(c=c, V=np.array(biases), C=np.array(C), Q=np.array(Q),
                cubes=np.array(cubes), n=first_n, x=x, h=h, donors=donors,
                d1=d1, e1=e1, d2=d2, Nc1=Nc1, Nc2=Nc2, log=log_term,
                edge=(d2 + e2) - (d1 + e1))


def moments(V, C, N1, N2, k1, k2, xj=XJ):
    """First-moment energy and sheet charge from C(V) and the layer data."""
    s = 1.0 / (S * C)                           # depth over permittivity
    dQds = 2.0 * S / CubicSpline(V, C**-2)(V, 1)
    sj = xj / k1
    a, b = sj - s[0], s[-1] - sj
    zero = CubicSpline(s, dQds).integrate(s[0], s[-1])
    first = CubicSpline(s, dQds * (s - sj)).integrate(s[0], s[-1])
    energy = S * (0.5 * (N2 * k2 * b**2 - N1 * k1 * a**2) - first)
    return energy, zero - (N1 * k1 * a + N2 * k2 * b), s, dQds


def analyse(r):
    c = r['c']
    return moments(r['V'], r['C'], c['N1'], c['N2'], c['k1'], c['k2'])


# Fermi-Dirac integral against adaptive quadrature
ref = quad(lambda t: np.sqrt(t) / (1 + np.exp(t - 1.3)), 0, 60)[0]
assert abs(fermi_integral(0.5, 1.3)[0] - ref / gamma(1.5)) < 1e-6

# main synthetic measurement
main = run(m=1000)
c = main['c']
K = c['k1']
energy, sheet, s, dQds = analyse(main)
x_app, n_app = K * s, dQds / K
kroemer, full = energy + main['log'], energy + main['edge']
assert abs(full - c['offset']) < 3e-4
assert abs(kroemer - c['offset']) < 1e-3
assert abs(sheet - c['sheet']) < 3e-6
assert np.all(np.diff(x_app) > 0) and np.all(n_app > 0)

# moments of the apparent profile are differences of charge and of bias
m0 = CubicSpline(x_app, n_app).integrate(x_app[0], x_app[-1])
m1 = CubicSpline(x_app, n_app * x_app).integrate(x_app[0], x_app[-1])
dQ, dV = main['Q'][-1] - main['Q'][0], BIAS[-1] - BIAS[0]
assert abs(m0 / dQ - 1) < 1e-4
assert abs(S / K * m1 - dV) < 1e-3

# depletion edge in a uniform layer: depth and band bending
w = main['Q'][0] / c['N1']
bending = BARRIER - main['d1']
edge_bending = S * c['N1'] * w**2 / (2 * K) + main['e1']
assert abs(x_app[0] - w) < 0.02
assert abs(bending - edge_bending) < 2e-4

# mesh and bias-step convergence
coarse = run()
mesh_shift = analyse(coarse)[0] - energy
half = moments(BIAS[::2], main['C'][::2], c['N1'], c['N2'], K, K)[0]
assert abs(mesh_shift) < 2e-4 and abs(half - energy) < 1e-3

# Boltzmann carriers: the logarithm alone must suffice
bol = run(fermi=False)
eb, sb, s_b, q_b = analyse(bol)
assert abs(eb + bol['log'] - c['offset']) < 3e-4
# response formula for the apparent density, leaving out the sweep ends
inverse = (S / K)**2 * (K * s_b)**3 * bol['cubes'] / KT**2
response_error = np.max(np.abs(inverse[5:-5] * q_b[5:-5] / K - 1))
assert response_error < 1e-2
# true carriers of the junction with no bending at the metal
flat = run(fermi=False, biases=[bol['d1'] - BARRIER])
gap = flat['donors'] - flat['n']
true0 = -flat['h'] * np.sum(gap)
true1 = S / K * flat['h'] * np.sum(gap * (flat['x'] - XJ))
assert abs(true0 - sb) < 3e-6 and abs(true1 - eb) < 3e-4

# reversed offset and opposite sheet charge
rev = run(offset=-0.10, sheet=3e-4)
er, sr = analyse(rev)[:2]
assert abs(er + rev['edge'] + 0.10) < 5e-4 and abs(sr - 3e-4) < 3e-6

# degenerate top layer: pressure terms needed
deg = run(mass1=0.010)
ed = analyse(deg)[0]
assert abs(ed + deg['edge'] - c['offset']) < 3e-4
assert abs(ed + deg['log'] - c['offset']) > 2e-3

# partly neutral shallow donors, binding energy 6 meV, spin weight 2
BIND = 0.006
neu = run(g=2 * np.exp(BIND / KT))
en = analyse(neu)[0]
assert abs(en + neu['edge'] - c['offset']) < 3e-4

# changed density of states beside the junction
dead = run(notch=0.2)
e_dead = analyse(dead)[0] + dead['edge']
change = np.max(np.abs(dead['n'] - coarse['n'])) / np.max(coarse['n'])
assert abs(e_dead - c['offset']) < 3e-4 and change > 0.1

# unequal permittivities
K2 = 12.0
per = run(k2=K2)
ep, sp, s_p, q_p = analyse(per)
assert abs(ep + per['edge'] - c['offset']) < 3e-4
naive = moments(BIAS, per['C'], c['N1'], c['N2'], K, K)[0] + per['log']
N1p, N2p = q_p[0] / K, q_p[-1] / K
plateau = moments(BIAS, per['C'], N1p, N2p, K, K)[0]
plateau += KT * np.log(per['Nc2'] * N1p / (per['Nc1'] * N2p))

# sensitivity to donors and to the assumed junction depth
N2_bad = 1.01 * c['N2']
donor_shift = moments(BIAS, main['C'], c['N1'], N2_bad, K, K)[0] - energy
donor_shift -= KT * np.log(1.01)
up = moments(BIAS, main['C'], c['N1'], c['N2'], K, K, XJ + 5)[0]
down = moments(BIAS, main['C'], c['N1'], c['N2'], K, K, XJ - 5)[0]
slope = (up - down) / 10.0
assert abs(slope / (S * c['sheet'] / K) - 1) < 0.02

# window opened too close to the junction
window = {}
for d in (50, 100, 200):
    i = np.searchsorted(x_app, XJ - d)
    e = moments(BIAS[i:], main['C'][i:], c['N1'], c['N2'], K, K)[0]
    window[d] = e + main['edge'] - c['offset']
assert abs(window[200]) < abs(window[50])

# field and tunnelling at the metal at the largest bias
field = S * main['Q'][-1] / K                  # V/nm
BREAKDOWN = 0.4                                # MV/cm, rough
assert 10 * field < BREAKDOWN
wkb = (4 * np.sqrt(2 * c['mass1'] * sc.m_e) * (BARRIER * sc.e)**1.5
       / (3 * sc.hbar * sc.e * field * 1e9))

top = np.argmax(n_app)
beyond = np.where(x_app > XJ)[0]
low = beyond[np.argmin(n_app[beyond])]
n_true, x_true = main['n'], main['x']
near = (x_true > XJ) & (x_true < XJ + 150)
debye = np.sqrt(K * KT / (S * c['N1']))
print(f"temperature {TEMP:.0f} K, kT {1e3*KT:.2f} meV")
print(f"junction depth {XJ:.0f} nm, contact barrier {BARRIER:.2f} eV")
print(f"donors N1 {c['N1']*1e21:.1e}, N2 {c['N2']*1e21:.1e} cm^-3")
print(f"masses {c['mass1']:.3f}, {c['mass2']:.3f} m_e; permittivity {K:.1f}")
print(f"Nc1 {main['Nc1']*1e21:.3e}, Nc2 {main['Nc2']*1e21:.3e} cm^-3")
print(f"Debye length, layer 1: {debye:.1f} nm")
print(f"input offset {c['offset']:.4f} eV")
print(f"input sheet {c['sheet']*1e14:.3e} cm^-2")
print("V (V), C (nF/cm^2), x_app (nm), n_app (1e16 cm^-3):")
for i in (0, 100, 200, 250, 300, 400, 500):
    print(f"  {BIAS[i]:5.2f} {main['C'][i]*sc.e*1e23:8.3f}"
          f" {x_app[i]:8.2f} {n_app[i]*1e5:8.4f}")
print(f"apparent peak {n_app[top]*1e21:.3e} cm^-3 at {x_app[top]:.1f} nm")
print(f"semiclassical peak on mesh {n_true.max()*1e21:.3e} cm^-3"
      f" at {x_true[np.argmax(n_true)]:.1f} nm")
print(f"apparent minimum {n_app[low]*1e21:.3e} cm^-3 at {x_app[low]:.1f} nm")
print(f"semiclassical minimum on mesh beyond junction {n_true[near].min()*1e21:.3e} cm^-3")
print(f"charge moment {m0*1e14:.5e}, charge change {dQ*1e14:.5e} cm^-2")
print(f"first moment as bias {S/K*m1:.5f} V, bias change {dV:.5f} V")
print(f"edge at 0 V: Q/N1 {w:.3f} nm, eps/C {x_app[0]:.3f} nm")
print(f"bending at 0 V {bending:.5f} eV, edge formula {edge_bending:.5f} eV")
print(f"first-moment energy {1e3*energy:.2f} meV")
print(f"logarithmic term {1e3*main['log']:.2f} meV")
print(f"Kroemer offset {kroemer:.5f} eV")
print(f"offset with pressure terms {full:.5f} eV")
print(f"recovered sheet {sheet*1e14:.4e} cm^-2")
print(f"mesh shift, coarse minus fine ({coarse['h']:.2f} to {main['h']:.2f} nm)"
      f" {1e3*mesh_shift:.4f} meV")
print(f"shift on doubling the bias step {1e3*(half-energy):.4f} meV")
for d in window:
    print(f"error, window opens just under {d} nm early: {1e3*window[d]:.3f} meV")
print(f"Boltzmann run, Kroemer offset {eb+bol['log']:.5f} eV")
print(f"Boltzmann first moment: apparent {1e3*eb:.3f},"
      f" true {1e3*true1:.3f} meV")
print(f"response formula, largest relative error {response_error:.1e}")
print(f"reversed run (input -0.10 eV): {er+rev['edge']:.5f} eV")
print(f"degenerate run, N1/Nc1 {c['N1']/deg['Nc1']:.3f}")
print(f"  logarithm only {ed+deg['log']:.5f} eV,"
      f" with pressure {ed+deg['edge']:.5f} eV")
print(f"neutral donors ({1e3*BIND:.0f} meV binding):"
      f" log only {en+neu['log']:.5f} eV")
print(f"  with full edge terms {en+neu['edge']:.5f} eV")
print(f"junction Nc cut to {dead['c']['notch']:.1f} over 10 nm:"
      f" offset {e_dead:.5f} eV")
print(f"  largest carrier change {100*change:.1f} % of peak")
print(f"layer-2 permittivity {K2:.1f}: correct use"
      f" {ep+per['edge']:.5f} eV")
print(f"  one permittivity, true donors {naive:.5f} eV")
print(f"  one permittivity, plateau donors {plateau:.5f} eV")
print(f"1 % donor error in layer 2 shifts offset {1e3*donor_shift:.2f} meV")
print(f"junction-depth sensitivity {1e3*slope:.4f} meV/nm")
print(f"peak field {10*field:.3f} MV/cm, rough breakdown {BREAKDOWN} MV/cm")
print(f"contact tunnelling exponent {wkb:.1f}, factor {np.exp(-wkb):.1e}")
print("finished without a failed check")
```

Output:

```
temperature 300 K, kT 25.85 meV
junction depth 500 nm, contact barrier 0.80 eV
donors N1 3.0e+16, N2 2.0e+16 cm^-3
masses 0.067, 0.090 m_e; permittivity 12.9
Nc1 4.352e+17, Nc2 6.775e+17 cm^-3
Debye length, layer 1: 24.8 nm
input offset 0.2200 eV
input sheet -4.000e+10 cm^-2
V (V), C (nF/cm^2), x_app (nm), n_app (1e16 cm^-3):
   0.00   62.385   183.09   3.0000
   2.00   31.865   358.44   3.0167
   4.00   24.592   464.46   4.0289
   5.00   22.952   497.64   4.1551
   6.00   19.306   591.61   0.6410
   8.00   15.693   727.81   2.0000
  10.00   13.930   819.93   2.0000
apparent peak 4.718e+16 cm^-3 at 486.1 nm
semiclassical peak on mesh 1.318e+17 cm^-3 at 499.8 nm
apparent minimum 6.388e+15 cm^-3 at 587.8 nm
semiclassical minimum on mesh beyond junction 4.818e+13 cm^-3
charge moment 1.55060e+12, charge change 1.55060e+12 cm^-2
first moment as bias 10.00000 V, bias change 10.00000 V
edge at 0 V: Q/N1 183.089 nm, eps/C 183.089 nm
bending at 0 V 0.73149 eV, edge formula 0.73149 eV
first-moment energy 197.89 meV
logarithmic term 21.93 meV
Kroemer offset 0.21982 eV
offset with pressure terms 0.22000 eV
recovered sheet -4.0000e+10 cm^-2
mesh shift, coarse minus fine (1.00 to 0.50 nm) 0.0009 meV
shift on doubling the bias step 0.0003 meV
error, window opens just under 50 nm early: -16.617 meV
error, window opens just under 100 nm early: -3.874 meV
error, window opens just under 200 nm early: -0.133 meV
Boltzmann run, Kroemer offset 0.22000 eV
Boltzmann first moment: apparent 198.073, true 198.074 meV
response formula, largest relative error 1.6e-06
reversed run (input -0.10 eV): -0.09999 eV
degenerate run, N1/Nc1 1.195
  logarithm only 0.21472 eV, with pressure 0.21999 eV
neutral donors (6 meV binding): log only 0.22196 eV
  with full edge terms 0.22000 eV
junction Nc cut to 0.2 over 10 nm: offset 0.22000 eV
  largest carrier change 65.6 % of peak
layer-2 permittivity 12.0: correct use 0.22001 eV
  one permittivity, true donors 0.33231 eV
  one permittivity, plateau donors 0.22169 eV
1 % donor error in layer 2 shifts offset 14.10 meV
junction-depth sensitivity -0.5611 meV/nm
peak field 0.295 MV/cm, rough breakdown 0.4 MV/cm
contact tunnelling exponent 43.0, factor 2.2e-19
finished without a failed check
```
